# Best fixed-rank pair amplitudes and their relation to pair natural orbitals: a program that tests the result

```python
"""
Result under test: the truncated singular value decomposition (SVD) of a pair
amplitude matrix T is its best approximation of rank r in Frobenius norm.
Pair natural orbitals (PNOs) are eigenvectors of the pair density D.
For a diagonal pair they are the singular vectors of T; for other pairs their
squared, spin-weighted projection error is within a factor 2 of the best
common domain.  With d_r the sum of discarded occupations, canonical MP2 obeys
  gap_min*d_r/2 <= energy error of best domain <= PNO error <= gap_max*d_r.
Symbols: K = (ia|jb), S and A = symmetric and antisymmetric parts of T,
gap = e_a + e_b - e_i - e_j.  Internal energies are in hartree.
Example: CaF2 molecule, frozen-core MP2, rigid bend from 180 to 100 degrees.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize
from pyscf import gto, scf, mp, cc, ao2mo, lo, lib

lib.num_threads(1)
rng = np.random.default_rng(7)
EV = constants.value("Hartree energy in eV")
MEV = 1000 * EV
KJMOL_PER_EV = constants.e * constants.N_A / 1000
N_CORE, N_OCC = 7, 19          # Ca 1s2s2p and two F 1s are frozen
BOND = 2.00                    # angstrom
ANGLES = (180, 100)            # degrees
TEMPERATURE = 1500.0           # kelvin, rough evaporation temperature


def run_scf(angle, bond=BOND, basis="def2-svp", symmetry=False):
    half = np.radians(angle / 2)
    x, z = bond * np.sin(half), bond * np.cos(half)
    mol = gto.M(atom=[["Ca", (0, 0, 0)], ["F", (x, 0, z)], ["F", (-x, 0, z)]],
                basis=basis, symmetry=symmetry, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def split(T):
    return (T + T.T) / 2, (T - T.T) / 2


def pair_density(T, same):
    Ttilde = (4 * T - 2 * T.T) / (2 if same else 1)
    return Ttilde.T @ T + Ttilde @ T.T


def natural_orbitals(D):
    occ, V = np.linalg.eigh((D + D.T) / 2)
    return np.maximum(occ[::-1], 0), V[:, ::-1]


def domain_energy(K, e_vir, e_pair, V, same):
    """MP2 pair energy with amplitudes solved again in the domain V."""
    if V.shape[1] == 0:
        return 0.0
    e, W = np.linalg.eigh(V.T @ (e_vir[:, None] * V))
    B = V @ W
    k = B.T @ K @ B
    t = -k / (e[:, None] + e[None, :] - e_pair)
    return (1 if same else 2) * np.sum(k * (2 * t - t.T))


def weighted_loss(T, V, same):
    """Two-sided projection error in the units of the trace of D."""
    P = V @ V.T
    S, A = split(T - P @ T @ P)
    return (2 if same else 4) * (np.sum(S**2) + 3 * np.sum(A**2))


def minimise_fixed_rank(T, r, starts=6):
    """Squared errors from direct minimisation over products X Y^T."""
    n, scale = len(T), np.linalg.norm(T)
    M = T / scale

    def cost(z):
        X, Y = z.reshape(2, n, r)
        R = X @ Y.T - M
        return np.sum(R**2), 2 * np.concatenate(((R @ Y).ravel(),
                                                (R.T @ X).ravel()))
    values = []
    for _ in range(starts):
        res = minimize(cost, 0.3 * rng.standard_normal(2 * n * r), jac=True,
                       method="L-BFGS-B",
                       options=dict(maxiter=3000, ftol=1e-15, gtol=1e-9))
        values.append(res.fun * scale**2)
    return np.array(values)


def minimise_common_domain(T, r, first, starts=10):
    """Relative weighted losses from direct search over common domains."""
    S, A = split(T)
    total = np.sum(S**2) + 3 * np.sum(A**2)
    n = len(T)

    def cost(z):
        Z = z.reshape(n, r)
        G = np.linalg.inv(Z.T @ Z)
        P = Z @ G @ Z.T
        H = S @ P @ S + 3 * A @ P @ A.T
        grad = 4 * (H - P @ H) @ Z @ G
        return 1 - np.sum(P * H) / total, -grad.ravel() / total
    guesses = [first] + [np.linalg.qr(rng.standard_normal((n, r)))[0]
                         for _ in range(starts)]
    return np.array([minimize(cost, g.ravel(), jac=True, method="L-BFGS-B",
                              options=dict(maxiter=2000, ftol=1e-14,
                                           gtol=1e-9)).fun for g in guesses])


def analyse(angle):
    mf = run_scf(angle, symmetry=True)
    C = np.asarray(mf.mo_coeff)
    e = np.asarray(mf.mo_energy)
    Co, Cv = C[:, N_CORE:N_OCC], C[:, N_OCC:]
    eo, ev = e[N_CORE:N_OCC], e[N_OCC:]
    no, nv = len(eo), len(ev)
    K = ao2mo.general(mf._eri, (Co, Cv, Co, Cv), compact=False)
    K = K.reshape(no, nv, no, nv).transpose(0, 2, 1, 3)
    gap = (ev[None, None, :, None] + ev[None, None, None, :]
           - eo[:, None, None, None] - eo[None, :, None, None])
    T = -K / gap
    pairs, D_sum = [], np.zeros((nv, nv))
    for i in range(no):
        for j in range(i, no):
            same = i == j
            D = pair_density(T[i, j], same)
            S, A = split(T[i, j])
            formula = (2 if same else 4) * (S @ S.T + 3 * A @ A.T)
            assert np.allclose(D, formula, atol=1e-12)
            occ, V = natural_orbitals(D)
            D_sum += D
            pairs.append(dict(
                same=same, K=K[i, j], T=T[i, j], occ=occ, V=V,
                e_pair=eo[i] + eo[j], gap=gap[i, j],
                energy=domain_energy(K[i, j], ev, eo[i] + eo[j],
                                     np.eye(nv), same)))
    # independent reference: library MP2 energy and one-particle density
    ref = mp.MP2(mf, frozen=N_CORE)
    ref.kernel()
    e_corr = sum(p["energy"] for p in pairs)
    assert abs(e_corr - ref.e_corr) < 1e-8
    assert np.allclose(D_sum, ref.make_rdm1()[N_OCC:, N_OCC:], atol=1e-7)
    return dict(mf=mf, ev=ev, pairs=pairs, T=T, Co=Co, nv=nv,
                e_hf=mf.e_tot, e_corr=e_corr)


def truncation(data, rank=None, cut=None, canonical=False):
    """Energy error, upper bound (valid for PNOs only), mean domain size."""
    error = bound = size = 0.0
    for p in data["pairs"]:
        r = rank if cut is None else int(np.sum(p["occ"] > cut))
        V = np.eye(data["nv"]) if canonical else p["V"]
        de = domain_energy(p["K"], data["ev"], p["e_pair"], V[:, :r],
                           p["same"]) - p["energy"]
        d = np.sum(p["occ"][r:])
        assert de >= 0.5 * p["gap"].min() * d - 1e-11
        if not canonical:
            assert de <= p["gap"].max() * d + 1e-11
        error += de
        bound += p["gap"].max() * d
        size += r
    return error, bound, size / len(data["pairs"])


data = {angle: analyse(angle) for angle in ANGLES}
linear, bent = data[180], data[100]
print("Virtual orbitals:", bent["nv"], " pairs:", len(bent["pairs"]))
print(f"Bond length: {BOND:.2f} angstrom; angles: 180 and 100 degrees")

# ---- best fixed-rank matrix, diagonal and off-diagonal pair ----
R_TEST = 4
diagonal = max((p for p in bent["pairs"] if p["same"]),
               key=lambda p: np.sum(p["occ"]))
mixed = max((p for p in bent["pairs"] if not p["same"]),
            key=lambda p: np.linalg.norm(split(p["T"])[1]))
for name, p in (("Diagonal", diagonal), ("Mixed", mixed)):
    sigma = np.linalg.svd(p["T"], compute_uv=False)
    tail = np.sum(sigma[R_TEST:]**2)
    found = minimise_fixed_rank(p["T"], R_TEST)
    assert np.all(found >= tail * (1 - 1e-8))
    assert found.min() <= tail * (1 + 1e-5)
    P = p["V"][:, :R_TEST] @ p["V"][:, :R_TEST].T
    pno_error = np.sum((p["T"] - P @ p["T"] @ P)**2)
    assert pno_error >= tail * (1 - 1e-9)
    if p["same"]:
        assert np.isclose(pno_error, tail, rtol=1e-7)
        assert np.allclose(p["occ"], 2 * sigma**2, atol=1e-12)
    print(f"{name} pair, singular values 1-6 (no unit):")
    print("  " + " ".join(f"{s:.5f}" for s in sigma[:6]))
    print(f"  squared norm of T: {np.sum(sigma**2):.6e}")
    print(f"  rank-{R_TEST} SVD squared error: {tail:.6e}")
    print(f"  direct minimum found: {found.min():.6e}")
    print(f"  PNO projection squared error: {pno_error:.6e}")

# ---- PNO domain against the best common domain ----
trace = np.sum(mixed["occ"])
d_r = np.sum(mixed["occ"][R_TEST:])
pno_loss = weighted_loss(mixed["T"], mixed["V"][:, :R_TEST], False)
losses = trace * minimise_common_domain(mixed["T"], R_TEST,
                                        mixed["V"][:, :R_TEST])
assert np.all(losses >= d_r * (1 - 1e-8))
assert d_r * (1 - 1e-9) <= pno_loss <= 2 * d_r * (1 + 1e-9)
assert pno_loss <= 2 * losses.min() * (1 + 1e-8)
print(f"Mixed pair, discarded occupation d_4: {d_r:.6e}")
print(f"  weighted PNO loss: {pno_loss:.6e}")
print(f"  best common-domain loss found: {losses.min():.6e}")
print(f"  ratio PNO/best found: {pno_loss / losses.min():.4f}")

# ---- completed square of the Hylleraas functional ----
for p in (diagonal, mixed):
    X = p["T"] + 0.01 * rng.standard_normal(p["T"].shape)
    if p["same"]:
        X = (X + X.T) / 2
    F = np.diag(bent["ev"])
    Xbar, factor = 2 * X - X.T, (1 if p["same"] else 2)
    functional = factor * (2 * np.sum(p["K"] * Xbar) + np.sum(
        Xbar * (F @ X + X @ F - p["e_pair"] * X)))
    dS, dA = split(X - p["T"])
    square = factor * np.sum(p["gap"] * (dS**2 + 3 * dA**2))
    assert np.isclose(functional - p["energy"], square, rtol=1e-8, atol=1e-11)

# ---- norm-optimal need not be energy-optimal: two virtual orbitals ----
e_toy = np.array([0.5, 1.5])
T_toy = np.diag([-0.10, -0.09])
K_toy = -T_toy * (e_toy[:, None] + e_toy[None, :])
full_toy = domain_energy(K_toy, e_toy, 0.0, np.eye(2), True)
toy = [domain_energy(K_toy, e_toy, 0.0, np.eye(2)[:, [k]], True) - full_toy
       for k in (0, 1)]
assert abs(T_toy[0, 0]) > abs(T_toy[1, 1]) and toy[0] > toy[1]
print("Toy virtual energies (eV):", " ".join(f"{x:.3f}" for x in e_toy * EV))
print("Toy amplitudes (no unit):", np.diag(T_toy))
print(f"  error keeping larger amplitude: {toy[0] * MEV:.1f} meV")
print(f"  error keeping smaller amplitude: {toy[1] * MEV:.1f} meV")

# ---- bending energy and PNO truncation ----
bend_hf = (bent["e_hf"] - linear["e_hf"]) * EV
bend_mp2 = bend_hf + (bent["e_corr"] - linear["e_corr"]) * EV
print(f"Correlation energy 180: {linear['e_corr'] * EV:.4f} eV")
print(f"Correlation energy 100: {bent['e_corr'] * EV:.4f} eV")
print(f"Bending energy HF/SVP: {bend_hf:.4f} eV")
print(f"Bending energy MP2/SVP: {bend_mp2:.4f} eV"
      f" = {bend_mp2 * KJMOL_PER_EV:.2f} kJ/mol")
print("PNO errors in meV: 180 deg, 100 deg, bending energy")
for r in (5, 10, 20):
    e1, e2 = truncation(linear, rank=r)[0], truncation(bent, rank=r)[0]
    print(f"  rank {r}: {e1*MEV:.3f}, {e2*MEV:.3f}, {(e2-e1)*MEV:+.3f}")
cut_errors = {}
for cut in (1e-5, 1e-6, 1e-7):
    (e1, b1, n1), (e2, b2, n2) = (truncation(d, cut=cut)
                                  for d in (linear, bent))
    cut_errors[cut] = (e2 - e1) * EV
    print(f"  cut {cut:.0e}: {e1*MEV:.3f}, {e2*MEV:.3f}, {(e2-e1)*MEV:+.3f}")
    print(f"    mean PNOs {n1:.1f}, {n2:.1f};"
          f" bounds {b1*MEV:.2f}, {b2*MEV:.2f} meV")
canonical = truncation(bent, rank=10, canonical=True)[0]
assert canonical > truncation(bent, rank=10)[0]
print(f"Lowest 10 canonical virtuals, 100 deg: {canonical*MEV:.1f} meV error")

# ---- localised occupied orbitals at the bent structure ----
mf = bent["mf"]
C_loc = lo.Boys(mf.mol, bent["Co"].copy()).kernel()
U = bent["Co"].T @ mf.get_ovlp() @ C_loc
assert np.allclose(U.T @ U, np.eye(len(U)), atol=1e-8)
T_loc = np.einsum("ik,jl,ijab->klab", U, U, bent["T"], optimize=True)
occ_loc = [natural_orbitals(pair_density(T_loc[i, j], i == j))[0]
           for i in range(len(U)) for j in range(i, len(U))]
occ_can = [p["occ"] for p in bent["pairs"]]
assert np.isclose(np.sum(occ_loc), np.sum(occ_can), rtol=1e-8)
print(f"Total virtual occupation, 100 deg: {np.sum(occ_can):.5f} electrons")
for name, occ in (("canonical", occ_can), ("localised", occ_loc)):
    occ = np.array(occ)
    kept = np.mean(np.sum(occ > 1e-6, axis=1))
    print(f"  {name}, cut 1e-06: mean PNOs {kept:.1f},"
          f" lost {np.sum(occ[occ <= 1e-6]):.2e} electrons")

# ---- shifts from method, bond lengths and one basis step ----
# The TZVP step is not the full basis effect: larger basis sets shift more.
cc_energy, tz_energy, relaxed, best_bond = {}, {}, {}, {}
for angle in ANGLES:
    mf = run_scf(angle)
    assert abs(mf.e_tot - data[angle]["e_hf"]) < 1e-7
    solver = cc.CCSD(mf, frozen=N_CORE)
    solver.kernel()
    assert solver.converged
    cc_energy[angle] = solver.e_tot + solver.ccsd_t()
    tz_energy[angle] = mp.MP2(run_scf(angle, basis="def2-tzvp"),
                              frozen=N_CORE).run().e_tot
    middle = data[angle]["e_hf"] + data[angle]["e_corr"]
    low, high = (mp.MP2(run_scf(angle, bond=BOND + s), frozen=N_CORE
                        ).run().e_tot for s in (-0.05, 0.05))
    slope = (high - low) / 0.10
    curvature = (high - 2 * middle + low) / 0.05**2
    assert curvature > 0
    best_bond[angle] = BOND - slope / curvature
    relaxed[angle] = middle - slope**2 / (2 * curvature)
kT = constants.k * TEMPERATURE / constants.e
shifts = {"CCSD(T)-MP2, SVP": (cc_energy[100] - cc_energy[180]) * EV - bend_mp2,
          "TZVP-SVP, MP2": (tz_energy[100] - tz_energy[180]) * EV - bend_mp2,
          "bond relaxation, coarse parabola": (relaxed[100] - relaxed[180]) * EV - bend_mp2,
          "PNO cut 1e-06": cut_errors[1e-6]}
print(f"kT at {TEMPERATURE:.0f} K: {kT*1000:.1f} meV")
print(f"Parabola bond minima: {best_bond[180]:.3f},"
      f" {best_bond[100]:.3f} angstrom")
print("Shift of bending energy; Boltzmann factor exp(-shift/kT)")
for name, shift in shifts.items():
    print(f"  {name}: {shift*1000:+.2f} meV; {np.exp(-shift/kT):.4f}")
print("checks complete")
```

Output:

```
Virtual orbitals: 33  pairs: 78
Bond length: 2.00 angstrom; angles: 180 and 100 degrees
Diagonal pair, singular values 1-6 (no unit):
  0.03579 0.02835 0.02815 0.00553 0.00412 0.00396
  squared norm of T: 2.950233e-03
  rank-4 SVD squared error: 4.254601e-05
  direct minimum found: 4.254601e-05
  PNO projection squared error: 4.254601e-05
Mixed pair, singular values 1-6 (no unit):
  0.01899 0.01875 0.01792 0.00373 0.00357 0.00066
  squared norm of T: 1.060946e-03
  rank-4 SVD squared error: 1.362489e-05
  direct minimum found: 1.362489e-05
  PNO projection squared error: 3.060517e-04
Mixed pair, discarded occupation d_4: 6.813518e-04
  weighted PNO loss: 1.263879e-03
  best common-domain loss found: 1.263813e-03
  ratio PNO/best found: 1.0001
Toy virtual energies (eV): 13.606 40.817
Toy amplitudes (no unit): [-0.1  -0.09]
  error keeping larger amplitude: 661.2 meV
  error keeping smaller amplitude: 272.1 meV
Correlation energy 180: -13.7241 eV
Correlation energy 100: -13.7981 eV
Bending energy HF/SVP: 0.4616 eV
Bending energy MP2/SVP: 0.3876 eV = 37.40 kJ/mol
PNO errors in meV: 180 deg, 100 deg, bending energy
  rank 5: 3439.372, 3688.777, +249.405
  rank 10: 1082.965, 1243.302, +160.337
  rank 20: 20.108, 66.458, +46.350
  cut 1e-05: 118.894, 151.242, +32.348
    mean PNOs 10.9, 12.8; bounds 381.65, 469.03 meV
  cut 1e-06: 14.439, 14.973, +0.534
    mean PNOs 15.6, 18.3; bounds 44.15, 46.11 meV
  cut 1e-07: 1.978, 1.998, +0.021
    mean PNOs 20.9, 23.9; bounds 4.29, 4.37 meV
Lowest 10 canonical virtuals, 100 deg: 13239.4 meV error
Total virtual occupation, 100 deg: 0.24567 electrons
  canonical, cut 1e-06: mean PNOs 18.3, lost 1.83e-04 electrons
  localised, cut 1e-06: mean PNOs 9.7, lost 1.69e-04 electrons
kT at 1500 K: 129.3 meV
Parabola bond minima: 2.012, 1.978 angstrom
Shift of bending energy; Boltzmann factor exp(-shift/kT)
  CCSD(T)-MP2, SVP: +3.74 meV; 0.9715
  TZVP-SVP, MP2: +5.19 meV; 0.9606
  bond relaxation, coarse parabola: -5.24 meV; 1.0414
  PNO cut 1e-06: +0.53 meV; 0.9959
checks complete
```
